**Question: Why do coupled ring oscillators descend an Ising energy, and which spin patterns are stable?**

I have identical CMOS ring oscillators on a king's graph: they sit on a square grid, and each is coupled to its horizontal, vertical and diagonal neighbours. A common signal at twice the oscillation frequency is injected into all of them. My phase model is

dφ_i/dt = −K Σ_j J_ij sin(φ_i − φ_j) − Ks sin 2φ_i.

I want to read phase 0 as spin +1 and phase π as spin −1. Is there a function that this motion can only lower? How is it related to the Ising energy? And how strong must the injection Ks be for a given spin pattern to be stable?

**Answer**

There is such a function. At the phases 0 and π it equals K times the Ising energy plus a constant. A spin pattern s is stable if 2Ks > −K λmin(s), where λmin(s) is the lowest eigenvalue of a graph Laplacian with the signed weights J_ij s_i s_j. Here is the derivation, followed by a 3 × 3 array.

**1. Premises and conventions**

• There are N oscillators. φ_i is the phase of oscillator i relative to a common reference at half the injected frequency. All free-running frequencies equal that of the reference, so no constant detuning term appears.

• The phase model in the question holds, without noise or delay.

• The couplings are real, constant and symmetric, J_ij = J_ji, with J_ii = 0. They are dimensionless.

• K > 0 and Ks ≥ 0 are rates, in s⁻¹.

• The Ising energy is H(s) = −Σ_(i<j) J_ij s_i s_j, with s_i = ±1. A positive J_ij thus favours equal spins.

Σ_(i<j) counts each pair once, and Σ_j runs over all j at fixed i.

**2. The function that decreases**

Take

E(φ) = −K Σ_(i<j) J_ij cos(φ_i − φ_j) − (Ks/2) Σ_i cos 2φ_i.

Differentiate with respect to one phase φ_i. In the first sum, the pairs containing i contribute. Since the cosine is even, each can be written as cos(φ_i − φ_j), whichever index is smaller. Its derivative is −sin(φ_i − φ_j). In the second sum, the derivative of cos 2φ_i is −2 sin 2φ_i. Hence

∂E/∂φ_i = K Σ_j J_ij sin(φ_i − φ_j) + Ks sin 2φ_i.

This is the right-hand side of the phase model with its sign reversed:

dφ_i/dt = −∂E/∂φ_i.

The symmetry of J enters here: one pair term in E supplies the force on both of its members. The chain rule now gives

dE/dt = Σ_i (∂E/∂φ_i)(dφ_i/dt) = −Σ_i (dφ_i/dt)² ≤ 0.

Equality requires every dφ_i/dt to vanish. So E falls strictly along any motion that is not at rest, which makes it a Lyapunov function.

E does not change when 2π is added to a phase, so it is a smooth function on a torus, which is compact. LaSalle's invariance principle then says that every trajectory approaches the set of equilibria. Since E is also real-analytic, Łojasiewicz's theorem on gradient flows says that each trajectory converges to a single equilibrium.

**3. The value of E at binary phases**

Let every phase be 0 or π, and set s_i = cos φ_i. The difference φ_i − φ_j is 0 for equal spins and ±π for opposite ones, so

cos(φ_i − φ_j) = s_i s_j, sin(φ_i − φ_j) = 0, cos 2φ_i = 1, sin 2φ_i = 0.

The two sine relations make the right-hand side of the phase model zero. Each of the 2ᴺ spin patterns is therefore an equilibrium, whatever the values of K and Ks. The two cosine relations give

E = K H(s) − N Ks/2.

The last term is the same for all patterns. Differences of E between binary states are thus K times the differences of H, and the two functions rank the patterns in the same order.

This does not yet say where a trajectory stops. For that we need to know which equilibria are stable.

**4. Curvature of E at a spin pattern**

Differentiate the gradient once more:

∂²E/∂φ_i² = K Σ_j J_ij cos(φ_i − φ_j) + 2Ks cos 2φ_i,

∂²E/∂φ_i∂φ_j = −K J_ij cos(φ_i − φ_j) for i ≠ j.

At the pattern s, insert the cosines from section 3 and define the signed weights

w_ij = J_ij s_i s_j.

A positive w_ij marks a satisfied bond, one that lowers H. A negative w_ij marks an unsatisfied one. Let L(s) be the Laplacian with these weights:

L_ii = Σ_j w_ij, L_ij = −w_ij for i ≠ j.

The matrix of second derivatives is then

M = K L(s) + 2Ks·1,

where 1 is the unit matrix. For a small deviation δ_i from the pattern, the gradient law becomes, to first order,

dδ/dt = −M δ.

L(s) is real and symmetric, so it has real eigenvalues λ_k and an orthonormal set of eigenvectors. Along eigenvector k the deviation varies as exp(−μ_k t), with

μ_k = K λ_k + 2Ks.

**5. The stability condition**

If all μ_k are positive, every small deviation decays, and the equilibrium of the full nonlinear model is asymptotically stable. If one μ_k is negative, a deviation along its eigenvector grows, and the equilibrium is unstable. Both statements are Lyapunov's theorem on linearisation. The smallest μ_k belongs to the smallest λ_k, so

s is stable if 2Ks > −K λmin(s),

s is unstable if 2Ks < −K λmin(s).

At equality the linear terms do not decide. The threshold of a pattern is therefore

Kc(s) = −K λmin(s)/2.

The patterns s and −s have the same weights w_ij, hence the same threshold.

**6. What the condition says about Ks**

For any real vector x, collecting the terms pair by pair gives

xᵀ L(s) x = Σ_(i<j) w_ij (x_i − x_j)².

With ordinary positive weights this could not be negative. Here unsatisfied bonds contribute negative terms. Four consequences follow.

(a) Some injection is needed. If all x_i are equal, the sum vanishes, so 0 is an eigenvalue of L(s) and λmin(s) ≤ 0. No threshold is negative. At Ks = 0 all phases can be shifted together at no cost in E, so no pattern is asymptotically stable.

(b) High Ising energy demands strong injection. The trace of L(s) is Σ_i Σ_j w_ij = −2H(s), because each pair is counted twice. The smallest eigenvalue cannot exceed the mean eigenvalue, so λmin(s) ≤ −2H(s)/N, and

Kc(s) ≥ K H(s)/N.

This is informative for patterns with H > 0.

(c) Sufficiently strong injection stabilises everything. Let u_i be the sum of |w_ij| over the unsatisfied bonds at oscillator i. Drop the positive terms from the quadratic form and use (x_i − x_j)² ≤ 2x_i² + 2x_j² in the others:

xᵀ L(s) x ≥ −2 Σ_i u_i x_i² ≥ −2 (max u_i) Σ_i x_i².

Therefore λmin(s) ≥ −2 max u_i, and Ks > K max u_i is sufficient for stability. Since u_i ≤ Σ_j |J_ij|, all 2ᴺ patterns are stable once Ks exceeds K times the largest value of Σ_j |J_ij|. The array can then come to rest in a pattern of high Ising energy.

(d) The shifted patterns do not compete. Add π/2 to every phase of a binary pattern. The differences are unchanged and sin 2φ_i is still 0, so this is again an equilibrium. But now cos 2φ_i = −1, and the second-derivative matrix is K L(s) − 2Ks·1. The vector with equal entries has the eigenvalue −2Ks, so these equilibria are unstable for every Ks > 0.

Between too little and too much injection there may thus be a range in which low-energy patterns are stable and others are not. Whether it exists depends on the graph and on the patterns compared, as the next section shows for one case.

**7. Illustration: nine ring oscillators on a 3 × 3 king's graph**

Take a model array with J_ij = −1 on every edge and 0 elsewhere. Neighbours then favour opposite phases, and H is the sum of s_i s_j over the edges. There are 6 horizontal, 6 vertical and 8 diagonal edges. Compare three patterns:

• Stripes: the rows are +, −, +. Horizontal neighbours agree and all others disagree, so H = 6 − 6 − 8 = −8.

• Checkerboard: horizontal and vertical neighbours disagree and diagonal ones agree, so H = −12 + 8 = −4.

• Uniform: all spins agree, so H = 20.

*The stripes are a ground state.* Split H into the four 2 × 2 blocks of the grid. Each edge touching the central site horizontally or vertically belongs to two blocks, so give half of it to each. In one block, let a be the corner spin of the grid, d the central spin, and b and c the other two. The block's share is

h = a(b + c) + d(b + c)/2 + ad + bc.

If c = −b, then h = ad − 1 ≥ −2. If c = b, then h = 2ab + bd + ad + 1. This equals −1 for a = −b and is at least 1 for a = b. So h ≥ −2 in each block, and H ≥ −8. The stripes reach this bound.

*Stripes, lowest eigenvalue.* Write a deviation as three rows t, m and b, each with three entries. Let B be the 3 × 3 matrix with 1 on the diagonal and between horizontal neighbours, and let G be diagonal with entries 2, 3, 2. The row sums of w are 1, 1, 1 in the outer rows and 3, 4, 3 in the middle row. The Laplacian therefore acts as

top row: B(t − m),
middle row: B(m − t − b) + G m,
bottom row: B(b − m).

The mirror symmetries split the nine eigenvalues into three groups.

(i) b = −t and m = 0. What remains is B t = λt, with λ = 1 and 1 ± √2.

(ii) b = t, with both rows odd from left to right: t = (α, 0, −α), m = (γ, 0, −γ). Then α − γ = λα and −2α + 3γ = λγ, so λ² − 4λ + 1 = 0 and λ = 2 ± √3. Both are positive.

(iii) b = t, with both rows even: t = (α, β, α), m = (γ, η, γ). Then

α + β − γ − η = λα,
2α + β − 2γ − η = λβ,
−2α − 2β + 3γ + η = λγ,
−4α − 2β + 2γ + 4η = λη.

Setting the determinant to zero gives λ f(λ) = 0, with

f(λ) = λ³ − 9λ² + 11λ + 9.

The factor λ is the common shift found in (a). For the cubic, f(−1) = −12, f(0) = 9, f(2) = 3 and f(3) = −12, and f is positive for large λ. So it has one root between −1 and 0, one between 2 and 3, and one above 3. Moreover f(1 − √2) = 2√2 > 0, which places the negative root below the 1 − √2 of group (i). It is the lowest of all nine:

λmin(stripes) = −0.553.

Although this is a ground state of H, its threshold is positive. Its unsatisfied horizontal bonds allow the phases to lower E by leaving 0 and π when Ks is too small.

*Checkerboard, lowest eigenvalue.* The row sums of w are 0 at the centre and 1 elsewhere. First let the corners have the common deviation α, the centre ζ and the four edge midpoints β:

α + ζ − 2β = λα,
4α − 4β = λζ,
−2α − ζ + 3β = λβ.

The determinant condition is λ(λ² − 4λ − 9) = 0, so λ = 0 and 2 ± √13.

The other six eigenvalues follow from symmetry. Corners alternating in sign around the grid, with all else at rest, give λ = 1. Midpoints alternating in sign give λ = 1 − 2 = −1. For a deviation odd from left to right and even from top to bottom, let the right-hand corners have α and the right-hand midpoint β, with opposite signs on the left. Then α − β = λα and β − 2α = λβ, so λ = 1 ± √2. The same deviation turned by 90° gives these two values again. The lowest of the nine is

λmin(checkerboard) = 2 − √13 = −1.61.

*Uniform pattern, lowest eigenvalue.* All weights on edges are −1, so L is minus the ordinary Laplacian L₀ of the king's graph. Adding to L₀ the Laplacian of the missing edges gives that of the complete graph, whose eigenvalues are 0 and 9. The added matrix has no negative eigenvalue, so no eigenvalue of L₀ exceeds 9. The vector with 8 at the centre and −1 elsewhere reaches 9, because the centre is joined to all other sites. Hence λmin(uniform) = −9.

*Numbers.* Let the assumed coupling rate be K = 4 × 10⁷ s⁻¹ and the assumed injection rate Ks = 2 × 10⁷ s⁻¹. The thresholds Kc = −K λmin/2 are:

• stripes: 1.11 × 10⁷ s⁻¹
• checkerboard: 3.21 × 10⁷ s⁻¹
• uniform: 1.80 × 10⁸ s⁻¹

The chosen Ks lies above the first and below the other two. The stripes are stable, while the checkerboard and the uniform pattern are unstable.

The times follow from μ = K λmin + 2Ks. Near the stripes, the slowest deviation decays by a factor e in

1/μ = 55.9 ns.

Near the checkerboard μ is negative, and the fastest deviation grows by a factor e in

1/|μ| = 41.3 ns.

For the uniform pattern the corresponding growth time is 3.12 ns.

In this model array, then, any injection rate between 1.11 × 10⁷ s⁻¹ and 3.21 × 10⁷ s⁻¹ holds the striped ground state and rejects both the checkerboard and the uniform pattern. Raising Ks above 3.21 × 10⁷ s⁻¹ makes the checkerboard stable too, although its Ising energy is higher by 4.